# Diffusion of an interstitial molecule through ideal beta-cristobalite

**Setting for all parts.** In ideal beta-cristobalite the silicon atoms form a diamond lattice of cubic constant $a$: they sit at the face-centred cubic (fcc) points and at the fcc points shifted by $\frac a4(1,1,1)$. An oxygen atom sits at the midpoint of every Si–Si link. A dissolved molecule rests in the voids of this network, which are centred at

$$P=\tfrac a2(1,1,1)+\text{fcc},\qquad Q=\tfrac{3a}4(1,1,1)+\text{fcc}.$$

It leaves a void by jumping through one of the six-membered rings around it. The rate through each ring is $k$. Jumps are instantaneous. Except in part (d), the waiting time in a void and the choice of ring do not depend on earlier jumps. The network is rigid, no field acts, and the molecules are too few to meet and do not react inside the network.

## Part (a): the jumps

**Question.** Show that the midpoint between the voids $\frac a2(1,1,1)$ and $\frac{3a}4(1,1,1)$ is the centre of a six-membered ring. Find all the jump vectors from each kind of void, and their length.

**Answer.** Measure coordinates in units of $a/8$. The two voids are at $(4,4,4)$ and $(6,6,6)$, so the midpoint is $C=(5,5,5)$. Consider the six silicon atoms

- fcc points: $(8,4,4)$, $(4,8,4)$, $(4,4,8)$;
- shifted points: $(2,6,6)$, $(6,2,6)$, $(6,6,2)$.

Relative to $C$ the first three are $(3,-1,-1)$ and its permutations, and the last three are the negatives of these. All six are therefore at the same distance, $\sqrt{11}\,a/8$, from $C$, and their mean position is $C$.

They are linked into a ring. A link from an fcc silicon atom is one of $(2,2,2)$, $(2,-2,-2)$, $(-2,2,-2)$, $(-2,-2,2)$. From $(8,4,4)$ the vector to $(6,2,6)$ is $(-2,-2,2)$ and that to $(6,6,2)$ is $(-2,2,-2)$. Both are links. The vector to $(2,6,6)$ is $(-6,2,2)$, which is not. Permuting the coordinates shows that each of the three fcc atoms is linked to two of the three shifted atoms, and the six links close into one ring.

The oxygen atom between $(8,4,4)$ and $(6,2,6)$ is at $(7,3,5)$, or $(2,-2,0)$ relative to $C$. The other five are the remaining permutations of this vector. All six lie in the plane through $C$ perpendicular to $(1,1,1)$, at a distance

$$\frac{\sqrt8}{8}\,a=0.354\,a .$$

A molecule moving along $(1,1,1)$ at a distance $s$ from $C$ is at $\sqrt{a^2/8+s^2}$ from each of these six atoms, so it is closest to them at the ring centre. The void centre is roomier: its nearest oxygen atoms are at $\sqrt{11}\,a/8=0.415\,a$.

The other rings follow from symmetry. Take the void $(4,4,4)$ as origin and reverse the signs of two coordinates, which is a half-turn about a cube axis.

- The fcc silicon atoms are at $4(n_1,n_2,n_3)$ with integers of odd sum. Sign changes keep the sum odd, so this set is unchanged.
- The shifted silicon atoms are at $(-2,-2,-2)$ plus fcc vectors. Reversing the last two signs turns $(-2,-2,-2)$ into $(-2,2,2)$, which differs from it by the fcc vector $(0,4,4)$. This set is unchanged too.

The three half-turns therefore carry the ring in the direction $(1,1,1)$ into three equivalent ones, and the jumps from a $P$ void are

$$\begin{aligned}
\mathbf d_1&=\tfrac a4(1,1,1), & \mathbf d_2&=\tfrac a4(1,-1,-1),\\
\mathbf d_3&=\tfrac a4(-1,1,-1), & \mathbf d_4&=\tfrac a4(-1,-1,1).
\end{aligned}$$

Each ends on a $Q$ void. For example, $\frac a2(1,1,1)+\mathbf d_2=\frac a4(3,1,1)$, which is $\frac{3a}4(1,1,1)$ minus the fcc vector $\frac a2(0,1,1)$. A jump from $Q$ to $P$ retraces one from $P$ to $Q$, so the jumps from a $Q$ void are $-\mathbf d_i$. Their common length is

$$d=\frac{\sqrt3}{4}a=0.433\,a,\qquad d^2=\frac{3a^2}{16}.$$

The voids thus form a diamond lattice of their own. The count was tested numerically: a search for the points farthest from any oxygen atom, on a grid of spacing $a/32$, gives 8 voids per cubic cell, and a search of the silicon links gives 16 six-membered rings per cell. These numbers agree with four rings per void, each shared by two voids: $8\times4/2=16$.

## Part (b): two sums over the jumps

**Question.** Evaluate $\sum_i\mathbf d_i$ and $\sum_i d_{i\alpha}d_{i\beta}$, where $\alpha$ and $\beta$ stand for $x$, $y$ or $z$. What does the first sum say about a molecule in a void that is not a centre of inversion?

**Answer.** Each component takes the value $+a/4$ twice and $-a/4$ twice, so

$$\sum_{i=1}^4\mathbf d_i=0 .$$

For equal indices every term is $a^2/16$, and the sum is $4a^2/16=a^2/4$. For the pair $xy$ the signs of the products are $+,-,-,+$; for $xz$ they are $+,-,+,-$; for $yz$ they are $+,+,-,-$. Each of these sums vanishes. Hence

$$\sum_{i=1}^4 d_{i\alpha}d_{i\beta}=\frac{a^2}{4}\,\delta_{\alpha\beta}.$$

From a $P$ void the molecule can jump along $\mathbf d_1$ but not along $-\mathbf d_1$. Even so, its mean displacement in the next jump is zero, because the four rates are equal and the four vectors add to zero. With unequal rates the mean $\sum_i k_i\mathbf d_i$ would not vanish, since any three of the vectors are linearly independent. If the rates depended only on the direction of the ring, with the same four values at every void, this mean would point in opposite directions in the two kinds of void. The ring choices would still be independent, but the mean scalar product of two successive jumps would be minus the square of the mean jump $\sum_i k_i\mathbf d_i/\sum_i k_i$, instead of zero.

## Part (c): the diffusivity

**Question.** Write the master equation for the molecule, derive $\langle R_\alpha R_\beta\rangle$ as a function of time, and find the diffusivity $D$ in terms of $a$ and $k$.

**Answer.** Let $\mathbf R$ be the displacement from the starting void and $p(\mathbf R,t)$ the probability of finding the molecule there. Let $s(\mathbf R)=+1$ on $P$ voids and $-1$ on $Q$ voids, so that the jumps out of $\mathbf R$ are $s(\mathbf R)\mathbf d_i$. The four neighbours of $\mathbf R$ are the voids these jumps lead to, and each neighbour sends molecules back at the same rate $k$. Gain minus loss is

$$\frac{dp(\mathbf R)}{dt}=k\sum_{i=1}^4\bigl[p(\mathbf R+s\mathbf d_i)-p(\mathbf R)\bigr].$$

Multiply by $R_\alpha R_\beta$ and sum over all voids. In the gain term, name the sending void $\mathbf R'=\mathbf R+s\mathbf d_i$. It is of the other kind, so $s'=-s$ and $\mathbf R=\mathbf R'+s'\mathbf d_i$. Dropping the primes gives

$$\frac{d}{dt}\langle R_\alpha R_\beta\rangle
=k\Bigl\langle\sum_i\bigl[(R_\alpha+s d_{i\alpha})(R_\beta+s d_{i\beta})-R_\alpha R_\beta\bigr]\Bigr\rangle .$$

Expand the product. The terms $R_\alpha R_\beta$ cancel, and $s^2=1$:

$$\frac{d}{dt}\langle R_\alpha R_\beta\rangle
=k\Bigl\langle sR_\alpha\sum_i d_{i\beta}+sR_\beta\sum_i d_{i\alpha}\Bigr\rangle+k\sum_i d_{i\alpha}d_{i\beta}.$$

The first two sums vanish on both kinds of void by part (b), and the last is $a^2\delta_{\alpha\beta}/4$. Since $\mathbf R=0$ at $t=0$,

$$\langle R_\alpha R_\beta\rangle=\frac{ka^2t}{4}\,\delta_{\alpha\beta},\qquad
\langle R^2\rangle=\frac{3ka^2t}{4}.$$

To identify $D$, take the diffusion equation $\partial c/\partial t=D\nabla^2c$ for a normalized density $c$ that starts at the origin. Two integrations by parts, with $c$ vanishing at infinity, give

$$\frac{d}{dt}\langle R^2\rangle=D\int R^2\,\nabla^2c\,d^3R=D\int c\,\nabla^2R^2\,d^3R=6D,$$

because $\nabla^2R^2=6$. Equating $6D$ to $3ka^2/4$,

$$\boxed{D=\frac{a^2k}{8}}$$

The second-moment tensor is proportional to the unit tensor, so $D$ is the same in every direction. Counting jumps gives the same value: $4k$ jumps per unit time, each of squared length $3a^2/16$, make $D=\frac16\cdot4k\cdot\frac{3a^2}{16}=\frac{a^2k}{8}$.

Two remarks fix the range of the result.

- The factor depends on what is called the rate. In terms of the total escape rate $\Gamma=4k$ the same diffusivity reads $D=a^2\Gamma/32$.
- The mean square displacement is linear from $t=0$, but the distribution is not Gaussian from the start: the molecule has not yet moved with probability $e^{-4kt}$. The diffusion equation describes the full distribution only after many jumps.

Numerical integration of the master equation on a cluster of 12 293 voids gives $\langle R^2\rangle/a^2=0.0750$, $0.3750$ and $0.7500$ at $kt=0.1$, $0.5$ and $1.0$, in agreement with $3kt/4$.

## Part (d): jumps with memory

**Question.** Suppose that each jump is reversed by the next one with probability $r$, and that the other three rings are equally likely. The mean number of jumps per unit time stays $4k$. By what factor $f$ does the long-time diffusivity change?

**Answer.** Let the last jump be $\mathbf u=s\mathbf d_i$. The next is $-s\mathbf d_i$ with probability $r$, or $-s\mathbf d_j$ with $j\neq i$, each with probability $(1-r)/3$. Since $\sum_{j\ne i}\mathbf d_j=-\mathbf d_i$, the mean next jump is

$$-s\Bigl[r\,\mathbf d_i-\frac{1-r}{3}\,\mathbf d_i\Bigr]=c\,\mathbf u,\qquad c=\frac{1-4r}{3}.$$

Repeating the argument, the mean jump $m$ steps later is $c^m\mathbf u$, so $\langle\mathbf u_n\cdot\mathbf u_{n+m}\rangle=c^md^2$. After $N$ jumps there are $N-m$ pairs separated by $m$ steps, and

$$\langle R_N^2\rangle=d^2\Bigl[N+2\sum_{m=1}^{N-1}(N-m)c^m\Bigr].$$

Subtracting the same expression for $N-1$ jumps gives the growth in the last jump, $d^2\bigl[1+2\sum_{m=1}^{N-1}c^m\bigr]$. For $|c|<1$ the geometric series converges as $N$ grows, and the growth tends to $fd^2$ with

$$f=1+\frac{2c}{1-c}=\frac{1+c}{1-c}=\frac{4-4r}{2+4r}=\frac{2(1-r)}{1+2r}.$$

The diffusivity becomes $D=f\,a^2k/8$. There are three instructive cases.

- At $r=\frac14$ all four rings are equally likely, $c=0$ and $f=1$. This is part (c).
- At $r=0$ immediate return is forbidden and $f=2$, the largest value in this model.
- As $r\to1$ the molecule rattles between two voids and $f\to0$.

## Part (e): numbers for an oxidation furnace

**Question.** Take $a=0.72$ nm and $k=\nu e^{-E/k_BT}$, with attempt frequency $\nu=10^{12}$ s$^{-1}$, barrier $E=1.20$ eV and $T=1300$ K. Find $k$, the mean residence time and $D$. How long does the molecule need for an rms displacement of $L=20$ nm along the normal of an oxide film, if the film surfaces are ignored? Is this the time needed to grow such a film?

**Answer.** These are rough round values in the regime of molecular oxygen crossing silica during dry oxidation of silicon. With $k_BT=0.1120$ eV the exponent is $E/k_BT=10.71$, and

$$k=10^{12}\,e^{-10.71}\ \text{s}^{-1}\approx2.23\times10^7\ \text{s}^{-1}.$$

The mean residence time is $1/(4k)=11.2$ ns. The diffusivity is

$$D=\frac{(0.72\times10^{-7}\ \text{cm})^2\times2.23\times10^7\ \text{s}^{-1}}{8}
\approx1.4\times10^{-8}\ \text{cm}^2/\text{s},$$

or $1.4\times10^{6}$ nm$^2$/s. Along one axis $\langle x^2\rangle=2Dt$, so the time asked for is

$$t=\frac{L^2}{2D}=\frac{(20\ \text{nm})^2}{2\times1.44\times10^6\ \text{nm}^2/\text{s}}\approx0.14\ \text{ms}.$$

The mean number of jumps in this time is $4kt=16L^2/a^2\approx1.2\times10^4$. The rate has cancelled: temperature changes how long the walk takes, not how many jumps it needs. At 1100 K, with $a$, $\nu$ and $E$ held fixed, $D$ falls to $2.1\times10^{-9}$ cm$^2$/s, a factor of 7.

This is not the growth time, because growth needs many molecules. Let the dissolved density be $C=5\times10^{16}$ cm$^{-3}$ at the outer surface and zero at the silicon, where reaction is taken to be immediate. In the steady state the profile is linear and the flux is

$$\frac{DC}{L}=\frac{1.44\times10^{-8}\times5\times10^{16}}{2\times10^{-6}}
\approx3.6\times10^{14}\ \text{cm}^{-2}\text{s}^{-1}.$$

Each O$_2$ molecule makes one SiO$_2$ unit, and the crystal holds $8/a^3=2.14\times10^{22}$ units per cm$^3$. The film therefore thickens at about $1.7\times10^{-8}$ cm/s, or 0.17 nm/s, when it is 20 nm thick. This is the diffusion-limited rate, an upper estimate for these inputs. In real dry oxidation near this temperature, a film this thin is limited mainly by the reaction at the silicon, and it grows roughly ten times more slowly: the standard Deal–Grove rate constants give about 0.02 nm/s at this thickness.

## Part (f): what the model leaves out

**Question.** Judge the main neglected effects for the numbers of part (e), and compare the model with a real thermal oxide.

**Answer.** *Barrier height.* If all barriers are lower by 0.10 eV, $D$ rises by $e^{0.10/0.1120}\approx2.4$; if they are higher by the same amount, it falls by the same factor.

*Barrier disorder.* Let the barriers vary from ring to ring with a Gaussian spread of 0.10 eV about the same mean, each ring having the same rate both ways. The average ring rate then rises by $e^{(0.10/0.1120)^2/2}\approx1.5$. The diffusivity does not follow it. Steady flow along one cube axis, solved on ten random periodic networks of 1728 voids, gives $D$ multiplied by $1.002\pm0.004$ (standard error over the ten). In each network the factor lay between the harmonic and the arithmetic mean of the ring rates, as it should when slow rings partly block the routes that fast ones open. The near-cancellation comes from the four rings per void. In effective-medium theory for $z$ neighbours the effective rate $k_m$ solves $\langle (k-k_m)/(k+(z/2-1)k_m)\rangle=0$. For $z=4$ this reads $\langle\tanh[\frac12\ln(k/k_m)]\rangle=0$, so for a symmetric barrier spread $k_m$ is the rate at the mean barrier. It is not a general rule. On the same four-connected network the factor grows to about 1.03, 1.08 and 1.3 for spreads of 0.2, 0.3 and 0.5 eV. For a spread of 0.10 eV it is about 1.13 on a simple cubic network with six neighbours, and effective-medium theory gives 0.89 for three neighbours.

*Memory.* A reversal probability of 0.30 instead of 0.25 multiplies $D$ by 0.875. A residence lasts about $1.1\times10^4$ attempt periods, which makes loss of memory plausible but does not prove it: a molecule may recross a ring before it settles.

*Tunnelling.* The leading Wigner correction raises $k$ by the fraction $(h\nu/k_BT)^2/24\approx6\times10^{-5}$, if the frequency at the barrier top is taken equal to $\nu$.

*Blocking.* There are as many voids as silicon atoms, so the filled fraction is $5\times10^{16}/2.14\times10^{22}\approx2\times10^{-6}$. Molecules rarely find a neighbouring void occupied.

*The real oxide.* The diffusivity of oxygen in silica glass near this temperature is roughly $10^{-8}$ cm$^2$/s. The model value is of that size because $\nu$ and $E$ were chosen for this regime, so the agreement does not confirm the model. The ideal crystal has straight Si–O–Si links, whereas those in silica glass are bent. A thermal oxide is also amorphous: its rings differ in size and its voids in shape, so the assumption of equivalent sites fails. On the estimates above, a barrier spread of 0.10 eV at fixed mean changes $D$ by less than about one per cent when every void has four exits, and by about ten per cent when it has three or six, whereas a 0.10 eV error in the mean changes it by a factor of 2.4. A spread in void energies, the motion of the network and exchange of oxygen with it have not been sized here. The relation $D=a^2k/8$ is therefore a result for the ideal crystal, and for the glass it is only a rough guide, whose accuracy depends on how well the mean barrier is known, on the width of the barrier spread, on the number of exits per void and on the effects not sized here. Most of the values used are in the numerical output below.

## Calculated quantities

```
GEOMETRY (from the atomic network)
voids per cubic cell: 8
six-membered rings per cubic cell: 16
rings around each void: 4
jump length / a: 0.433013
void centre to nearest O / a: 0.4146
ring centre to its six O / a: 0.3536
MASTER EQUATION
voids in the cluster: 12293
k t = 0.1: <R^2>/a^2 = 0.075000
k t = 0.5: <R^2>/a^2 = 0.375000
k t = 1.0: <R^2>/a^2 = 0.750000
D/(a^2 k) from the last line: 0.125000
WORKED EXAMPLE (rough round inputs)
lattice constant a: 0.72 nm
barrier: 1.20 eV
attempt frequency: 1.0e+12 1/s
temperature: 1300 K
thermal energy kB T: 0.1120 eV
barrier / kB T: 10.71
rate per ring k: 2.228e+07 1/s
mean residence time 1/(4k): 11.22 ns
jump length: 0.3118 nm
diffusivity D: 1.444e-08 cm^2/s
diffusivity D: 1.444e+06 nm^2/s
oxide thickness L: 20 nm
time L^2/(2D): 138.5 microseconds
mean number of jumps in that time: 12346
D at 1100 K: 2.059e-09 cm^2/s
NEGLECTED EFFECTS
barrier spread or shift considered: 0.10 eV
D factor, random spread: 1.002 +/- 0.004 (standard error)
random networks: 10, voids in each: 1728
D factor, all barriers lower by the shift: 2.442
D factor, reversal probability 0.30: 0.8750
D factor, reversal probability 0: 2.0000
attempt periods per residence: 11221
tunnelling, fractional rise of k (Wigner): 5.68e-05
dissolved density: 5.0e+16 cm^-3
void density: 2.143e+22 cm^-3
fraction of voids filled: 2.33e-06
```
